**Reaction heat and wafer temperature in one alumina cycle**

The program tests $\Delta T=NQ/(C_vd)$, where $N$ is the number of Al atoms fixed per area, $Q$ the heat per Al atom, $C_v$ the heat capacity of silicon per volume and $d$ the wafer thickness. For rough typical inputs at 473 K, the output gives 2.47 mK with one face of a 0.775 mm wafer coated and 4.94 mK with both. The program asserts agreement within 5% with a Debye enthalpy balance, for both the wafer and a 100 nm particle. It asserts that the surface-flash series agrees within 0.5% with a finite-volume solution for 100 ms and 1 ms pulses. It also asserts that the many-cycle formula agrees within 0.1% with integration of the nonlinear radiation law after 5, 20 and 100 cycles. A gas-phase MP2 model of ligand exchange releases 4.78 eV per Al in the def2-TZVP basis. This value is not converged with respect to the basis; it supports the size of the adopted 6.4 eV but does not determine it. The particle warms by about 113 K if it keeps all the heat, so the millikelvin result does not carry over to fine powders.

## Numerical check

```python
"""
Result under test: one saturated Al2O3 deposition cycle warms a flat wafer by
    rise = N * Q / (Cv * d),
N  = Al atoms fixed per area, Q = heat released per Al atom,
Cv = heat capacity per volume of silicon, d = wafer thickness.
For a 0.775 mm silicon wafer the rise is a few millikelvin.
Also tested: the surface flash during a pulse, the build-up over many cycles
with radiative loss, and small particles, where the heating is large if they keep the heat.
Lengths are in cm, energies in J, temperatures in K unless a name says otherwise;
the quantum chemistry uses angstrom and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto, scf
from pyscf.mp.dfmp2 import DFMP2

kB, eV, NA = const.k, const.e, const.N_A
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

# ---------------- rough typical inputs ----------------
T0 = 473.0              # wafer temperature, K
thickness = 0.0775      # wafer thickness, cm
growth_nm = 0.10        # film growth per cycle, nm
film_density = 3.0      # g/cm3
molar_mass = 101.96     # Al2O3, g/mol
heat_eV = 6.4           # heat released per Al atom, eV
Cv = 1.9                # silicon, J/(cm3 K)
kappa = 0.8             # silicon, W/(cm K)
emissivity = 0.3
cycle_time = 10.0       # s
pressure_torr = 0.1     # TMA pressure
tma_mass_u = 72.09      # TMA monomer mass, u
debye_T = 640.0         # silicon Debye temperature, K
lattice_nm = 0.543      # silicon lattice constant, nm


# ---------------- quantum chemistry of ligand exchange ----------------
def planar_al(center, bond, xh, angle_deg, twists):
    """Al with three ligands in a plane; each ligand is center + hydrogens."""
    a = np.radians(angle_deg)
    atoms = [("Al", (0.0, 0.0, 0.0))]
    z = np.array([0.0, 0.0, 1.0])
    for phi in np.radians([0.0, 120.0, 240.0]):
        u = np.array([np.cos(phi), np.sin(phi), 0.0])
        v = np.array([-np.sin(phi), np.cos(phi), 0.0])
        atoms.append((center, tuple(bond * u)))
        for psi in np.radians(twists):
            side = np.cos(psi) * v + np.sin(psi) * z
            h = bond * u + xh * (-np.cos(a) * u + np.sin(a) * side)
            atoms.append(("H", tuple(h)))
    return atoms


def energies(atoms, frozen):
    mol = gto.M(atom=atoms, basis="def2-tzvp", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit()
    mf.kernel()
    assert mf.converged
    correlation = DFMP2(mf, frozen=frozen).kernel()[0]
    return np.array([mf.e_tot, mf.e_tot + correlation]) * HARTREE_EV


half = np.radians(104.5 / 2)
water = [("O", (0, 0, 0)),
         ("H", (0.958 * np.sin(half), 0.958 * np.cos(half), 0)),
         ("H", (-0.958 * np.sin(half), 0.958 * np.cos(half), 0))]
s = 1.087 / np.sqrt(3)
methane = [("C", (0, 0, 0)), ("H", (s, s, s)), ("H", (s, -s, -s)),
           ("H", (-s, s, -s)), ("H", (-s, -s, s))]
e_tma = energies(planar_al("C", 1.96, 1.095, 111.5, [0, 120, 240]), 8)
e_oh = energies(planar_al("O", 1.70, 0.958, 135.0, [0]), 8)
e_oh_bent = energies(planar_al("O", 1.70, 0.958, 125.0, [0]), 8)
e_water, e_methane = energies(water, 1), energies(methane, 1)
released_hf, released_mp2 = e_tma + 3 * e_water - e_oh - 3 * e_methane
angle_shift = e_oh_bent[1] - e_oh[1]
assert 3.0 < released_mp2 < heat_eV      # strongly exothermic, below total
assert abs(released_hf - released_mp2) < 1.5
assert abs(angle_shift) < 0.15           # soft angle does not matter here

# ---------------- heat per area and wafer rise ----------------
al_per_area = 2 * growth_nm * 1e-7 * film_density / molar_mass * NA
q = al_per_area * heat_eV * eV
wafer_capacity = Cv * thickness
rise = q / wafer_capacity
si_density = 8 / (lattice_nm * 1e-7) ** 3


def debye_energy(T):
    """Thermal energy per volume of a Debye solid."""
    integral = quad(lambda x: x**3 / np.expm1(x), 0, debye_T / T,
                    epsabs=1e-14, epsrel=1e-13)[0]
    return si_density * 9 * kB * T * (T / debye_T) ** 3 * integral


def debye_rise(heat_per_volume):
    start = debye_energy(T0)
    return brentq(lambda x: debye_energy(T0 + x) - start - heat_per_volume,
                  0, 1000, xtol=1e-10)


rise_debye = debye_rise(q / thickness)
assert abs(rise_debye / rise - 1) < 0.05   # Cv is a rounded input
assert 1e-3 < rise < 1e-2 and 2 * rise < 1e-2
atom_ratio = al_per_area / (si_density * thickness)
heat_scale = heat_eV * eV / (3 * kB)
assert abs(atom_ratio * heat_scale / rise_debye - 1) < 0.15
film_only = heat_eV * eV / (2.5 * 3 * kB)
high_case = rise * (10 / heat_eV) * (0.12 / growth_nm) * (3.3 / film_density)
assert high_case < 1e-2

# ---------------- surface flash during the pulse ----------------
alpha = kappa / Cv


def surface_rise(pulse):
    n = np.arange(1, 4001)
    decay = np.exp(-n**2 * np.pi**2 * alpha * pulse / thickness**2) / n**2
    flux = q / pulse
    return rise + flux * thickness / kappa * (1/3 - 2/np.pi**2 * decay.sum())


def surface_rise_numeric(pulse, cells=200, steps=2000):
    """Finite volumes in depth, Crank-Nicolson in time, insulated back."""
    dx, dt, flux = thickness / cells, pulse / steps, q / pulse
    L = (np.diag(-2.0 * np.ones(cells)) + np.diag(np.ones(cells - 1), 1)
         + np.diag(np.ones(cells - 1), -1))
    L[0, 0] = L[-1, -1] = -1.0
    L *= alpha / dx**2
    eye = np.eye(cells)
    inverse = np.linalg.inv(eye - dt / 2 * L)
    step = inverse @ (eye + dt / 2 * L)
    source = np.zeros(cells)
    source[0] = flux / (Cv * dx)
    push = inverse @ source * dt
    T = np.zeros(cells)
    for _ in range(steps):
        T = step @ T + push
    return T[0] + flux * dx / (2 * kappa)


for pulse in (0.1, 1e-3):
    assert abs(surface_rise_numeric(pulse) / surface_rise(pulse) - 1) < 5e-3

# ---------------- gas arrival ----------------
mass = tma_mass_u * const.atomic_mass
pressure = pressure_torr * const.torr
impingement = pressure / np.sqrt(2 * np.pi * mass * kB * T0) * 1e-4
speed = np.sqrt(2 * kB * T0 / mass)
flux_integral = quad(lambda w: w * np.exp(-w*w) / np.sqrt(np.pi), 0, 12)[0]
energy_integral = quad(lambda w: w**3 * np.exp(-w*w) / np.sqrt(np.pi), 0, 12)[0]
flux_check = pressure / (kB * T0) * speed * flux_integral * 1e-4
assert abs(flux_check / impingement - 1) < 1e-7
# normal motion from the integral, plus kT for the two sideways motions
carried = energy_integral / flux_integral + 1
assert abs(carried - 2) < 1e-7
fastest_pulse = al_per_area / impingement
gas_heat = impingement * 0.1 * 2 * kB * 10.0

# ---------------- many cycles with radiative loss ----------------
sigma = const.Stefan_Boltzmann * 1e-4
h = 8 * emissivity * sigma * T0**3
relax_time = wafer_capacity / h
r = np.exp(-cycle_time / relax_time)


def peak_after(n):
    return rise * (1 - r**n) / (1 - r)


def cooling(x):
    return -2 * emissivity * sigma * ((T0 + x)**4 - T0**4) / wafer_capacity


x, numeric_peaks = 0.0, {}
for n in range(1, 101):
    x += rise
    numeric_peaks[n] = x
    dt = cycle_time / 20
    for _ in range(20):
        k1 = cooling(x)
        k2 = cooling(x + dt * k1 / 2)
        k3 = cooling(x + dt * k2 / 2)
        k4 = cooling(x + dt * k3)
        x += dt * (k1 + 2*k2 + 2*k3 + k4) / 6
for n in (5, 20, 100):
    assert abs(numeric_peaks[n] / peak_after(n) - 1) < 1e-3

# ---------------- where the claim fails ----------------
radius = 50e-7
particle_rise = 3 * q / (Cv * radius)
particle_debye = debye_rise(3 * q / radius)
assert abs(particle_debye / particle_rise - 1) < 0.05
one_kelvin_thickness = q / Cv


def show(label, value, unit, fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Wafer temperature", T0, "K", ".0f")
show("Wafer thickness", thickness * 10, "mm", ".3f")
show("Growth per cycle", growth_nm, "nm", ".2f")
show("Film density", film_density, "g/cm3", ".1f")
show("Al2O3 molar mass", molar_mass, "g/mol", ".2f")
show("Adopted heat per Al atom", heat_eV, "eV", ".1f")
show("Silicon heat capacity", Cv, "J/(cm3 K)", ".1f")
show("Silicon thermal conductivity", kappa, "W/(cm K)", ".1f")
show("Silicon Debye temperature", debye_T, "K", ".0f")
show("Silicon lattice constant", lattice_nm, "nm", ".3f")
show("Gas-phase exchange, HF, released per Al", released_hf, "eV", ".2f")
show("Gas-phase exchange, MP2, released per Al", released_mp2, "eV", ".2f")
show("MP2 released per methyl ligand", released_mp2 / 3, "eV", ".2f")
show("Al(OH)3 energy change, angle 135 to 125 deg", angle_shift, "eV", ".3f")
show("Al atoms fixed per area", al_per_area, "1/cm2")
show("Heat per area and cycle", q * 1e3, "mJ/cm2", ".3f")
show("Wafer heat capacity per area", wafer_capacity, "J/(cm2 K)", ".4f")
show("RISE, one face coated", rise * 1e3, "mK", ".2f")
show("RISE, both faces coated", 2 * rise * 1e3, "mK", ".2f")
show("Rise from Debye enthalpy balance, one face", rise_debye * 1e3, "mK", ".2f")
show("High case (10 eV, 0.12 nm, 3.3 g/cm3), one face", high_case * 1e3,
     "mK", ".2f")
show("New Al atoms per silicon atom of wafer", atom_ratio, "(ratio)")
show("Heat per Al divided by 3k", heat_scale, "K")
show("Product of the last two", atom_ratio * heat_scale * 1e3, "mK", ".2f")
show("Fictitious rise if film kept all heat", film_only, "K")
show("Diffusion time d^2/alpha", thickness**2 / alpha * 1e3, "ms", ".1f")
show("Surface rise, 100 ms pulse", surface_rise(0.1) * 1e3, "mK", ".2f")
show("Surface rise, 1 ms pulse", surface_rise(1e-3) * 1e3, "mK", ".1f")
show("TMA pressure", pressure_torr, "Torr", ".1f")
show("TMA impingement rate", impingement, "1/(cm2 s)")
show("Collision-limited pulse", fastest_pulse * 1e6, "us", ".1f")
show("Surface rise, collision-limited pulse",
     surface_rise(fastest_pulse) * 1e3, "mK", ".0f")
show("Heat to gas 10 K colder in 100 ms, translation only, if every molecule arrives cold", gas_heat * 1e3,
     "mJ/cm2", ".3f")
show("Emissivity", emissivity, "(none)", ".1f")
show("Cycle time", cycle_time, "s", ".0f")
show("Radiative loss coefficient, both faces", h * 1e3, "mW/(cm2 K)", ".2f")
show("Thermal relaxation time", relax_time, "s", ".0f")
show("Peak rise after 100 cycles, radiative loss", peak_after(100) * 1e3,
     "mK", ".1f")
show("Peak rise after 1000 cycles, radiative loss", peak_after(1000) * 1e3,
     "mK", ".1f")
show("Rise after 1000 cycles, no loss at all", 1000 * rise, "K", ".2f")
show("Rise per cycle, area enhancement 100", 100 * rise, "K", ".2f")
show("Silicon thickness warmed by 1 K", one_kelvin_thickness * 1e4, "um", ".2f")
show("Rise of 100 nm silicon particle, constant Cv", particle_rise, "K", ".0f")
show("Rise of 100 nm silicon particle, Debye", particle_debye, "K", ".0f")
print("all good")
```

Running it gives:

```
Wafer temperature: 473 K
Wafer thickness: 0.775 mm
Growth per cycle: 0.10 nm
Film density: 3.0 g/cm3
Al2O3 molar mass: 101.96 g/mol
Adopted heat per Al atom: 6.4 eV
Silicon heat capacity: 1.9 J/(cm3 K)
Silicon thermal conductivity: 0.8 W/(cm K)
Silicon Debye temperature: 640 K
Silicon lattice constant: 0.543 nm
Gas-phase exchange, HF, released per Al: 4.97 eV
Gas-phase exchange, MP2, released per Al: 4.78 eV
MP2 released per methyl ligand: 1.59 eV
Al(OH)3 energy change, angle 135 to 125 deg: -0.089 eV
Al atoms fixed per area: 3.54e+14 1/cm2
Heat per area and cycle: 0.363 mJ/cm2
Wafer heat capacity per area: 0.1472 J/(cm2 K)
RISE, one face coated: 2.47 mK
RISE, both faces coated: 4.94 mK
Rise from Debye enthalpy balance, one face: 2.48 mK
High case (10 eV, 0.12 nm, 3.3 g/cm3), one face: 5.09 mK
New Al atoms per silicon atom of wafer: 9.15e-08 (ratio)
Heat per Al divided by 3k: 2.48e+04 K
Product of the last two: 2.27 mK
Fictitious rise if film kept all heat: 9.9e+03 K
Diffusion time d^2/alpha: 14.3 ms
Surface rise, 100 ms pulse: 2.59 mK
Surface rise, 1 ms pulse: 10.5 mK
TMA pressure: 0.1 Torr
TMA impingement rate: 1.9e+19 1/(cm2 s)
Collision-limited pulse: 18.6 us
Surface rise, collision-limited pulse: 77 mK
Heat to gas 10 K colder in 100 ms, translation only, if every molecule arrives cold: 0.525 mJ/cm2
Emissivity: 0.3 (none)
Cycle time: 10 s
Radiative loss coefficient, both faces: 1.44 mW/(cm2 K)
Thermal relaxation time: 102 s
Peak rise after 100 cycles, radiative loss: 26.5 mK
Peak rise after 1000 cycles, radiative loss: 26.5 mK
Rise after 1000 cycles, no loss at all: 2.47 K
Rise per cycle, area enhancement 100: 0.25 K
Silicon thickness warmed by 1 K: 1.91 um
Rise of 100 nm silicon particle, constant Cv: 115 K
Rise of 100 nm silicon particle, Debye: 113 K
all good
```
